Equal spin populations behind the biexciton yield: margin comments

THE LINES COMMENTED ON

A quantum dot holds N electrons and N holes. X is the state with one pair, XX the state with two pairs, X− has two electrons and one hole, and X+ has one electron and two holes. The total radiative rate is k_r(N), the total Auger rate is k_A(N), and k_r without an argument means k_r(1). Q_X is the probability that a single exciton decays by emitting a photon. Q_XX is the probability that the first decay step of the biexciton emits one.

(1) k_A(N) = N²(N − 1) k_A(2)/4
(2) k_r(N) = N² k_r(1)
(3) k_A(XX) = 2 [k_A(X+) + k_A(X−)]
(4) Q_XX = 4k_r/[4k_r + k_A(XX)] = g2(0) Q_X, for weak pulsed pumping

The assumption examined here is that the four spin states of the single exciton are equally populated. The comments locate it in line (2), follow it into line (4), and replace it by a Boltzmann distribution.

COMMENT 1, at lines (1) and (3): what is being counted

An Auger event needs three carriers. In one kind, an electron and a hole recombine and a second electron takes up the energy. In the other kind, a second hole takes it up. Let K_e be the mean rate per set of two electrons and one hole, and K_h the mean rate per set of two holes and one electron. The premise of the counting is that these means do not depend on N.

There are N(N − 1)/2 pairs of electrons, and each can be combined with N holes. The number of sets of the other kind is the same. Therefore

k_A(N) = [N²(N − 1)/2] (K_e + K_h).

For N = 2 this is 2(K_e + K_h), and division by it gives line (1). The trion X− contains one set of the first kind and none of the second, so k_A(X−) = K_e. Likewise k_A(X+) = K_h. Insertion into k_A(2) gives line (3).

COMMENT 2, at line (2): where the assumption enters

Radiative recombination needs one electron and one hole, and N of each form N² pairs. Line (2) follows if the mean rate per pair is the same for every N. Spin makes this a condition on populations.

Take a model dot with one twofold electron level and one twofold hole level, without a magnetic field. Number the spin states so that electron 1 recombines with hole 1, and electron 2 with hole 2, each at the rate γ and in orthogonal polarisations. The combinations 12 and 21 do not radiate.

In XX both levels are full. The pairs 11 and 22 are both present, so k_r(XX) = 2γ. A single exciton occupies one of four pair states, two bright and two dark. If all four are equally likely, its mean rate is γ/2, and

k_r(XX)/k_r(X) = 2γ/(γ/2) = 4.

The factor 4 is thus two bright channels in XX divided by a bright probability of one half in X. The numerator is fixed by the full levels. The denominator depends on how the exciton states are populated, and this is the place of the assumption.

COMMENT 3, at the numerator: it survives mixing of the spin states

Electron–hole exchange can mix the pair states, so the exciton eigenstates i need not be 11, 12, 21 and 22. Let g_i be their radiative rates, and take the same photon-frequency factor C for all lines. For polarisation q, let the dipole operator D_q remove electron s and hole σ with amplitude d_q(s,σ). Then

g_i = C Σ_q |⟨0|D_q|i⟩|².

The four eigenstates form a complete orthonormal set in the one-pair space, so

Σ_i g_i = C Σ_q Σ_sσ |d_q(s,σ)|².

Now let D_q act on XX. Removing electron s and hole σ leaves the other electron and the other hole. The four possible removals leave four orthogonal states, with amplitudes ±d_q(s,σ). Summing the squares over the final states gives the same double sum:

k_r(XX) = Σ_i g_i = 4ḡ, with ḡ = (1/4) Σ_i g_i.

The biexciton therefore radiates at four times the unweighted mean exciton rate, whatever the mixing. Line (2) for N = 2 holds with ḡ in place of k_r(1). It holds with the thermal k_r(1) when that rate equals ḡ.

COMMENT 4, at the denominator: the first correction for any fine structure

Let the exciton states have energies E_i and probabilities p_i proportional to exp(−E_i/kT), where k is the Boltzmann constant. The thermal exciton rate is k_r = Σ_i p_i g_i. To first order in 1/kT,

p_i = (1/4) [1 − (E_i − Ē)/kT],

where Ē is the unweighted mean energy. Multiplication by g_i and summation give

k_r = ḡ − c_gE/kT, with c_gE = (1/4) Σ_i g_i E_i − ḡĒ.

Define β = k_r(XX)/k_r(X) = 4ḡ/k_r. Then to first order

β = 4 [1 + c_gE/(ḡ kT)].

The correction is the covariance of radiative rate and energy, divided by the mean rate and by kT. It is positive when the brighter states tend to lie higher, because cooling then moves the exciton into states that radiate more slowly.

COMMENT 5, at the same place: one bright and one dark doublet

Put the dark doublet at energy 0 and the bright doublet at Δ. Then ḡ = γ/2, Ē = Δ/2, and the mean of g_i E_i is γΔ/2. The covariance is γΔ/2 − γΔ/4 = γΔ/4, and c_gE/ḡ = Δ/2. With x = Δ/kT,

β = 4(1 + x/2) to first order.

For this spectrum the Boltzmann sum can also be kept whole. The bright probability is f = 1/(1 + e^x), so k_r = γf and

β = 2γ/(γf) = 2(1 + e^x).

Expansion gives β/4 − 1 = (e^x − 1)/2 = x/2 + x²/4 + …, in agreement with the covariance formula.

Suppose exchange also splits the bright doublet into Δ + δ/2 and Δ − δ/2. Because 11 and 22 emit in orthogonal polarisations, each of the two mixed states still radiates at the rate γ. Neither Ē nor the mean of g_i E_i changes, so δ drops out of the first correction.

COMMENT 6, at "thermal": which relaxation has to be fast

A thermal exciton rate presupposes that the spin states exchange population much faster than the exciton decays. Let a bright exciton become dark at the rate w, and a dark one become bright at the rate w e^(−x), as detailed balance requires. With radiative decay γ from the bright states, the bright and dark populations b and d obey

db/dt = −(γ + w) b + w e^(−x) d,
dd/dt = w b − w e^(−x) d.

The two decay rates of this system have the product γ w e^(−x) and the sum γ + w(1 + e^(−x)). For w much larger than γ, the larger rate approaches the sum. The smaller one approaches the product divided by the sum:

γ e^(−x)/(1 + e^(−x)) = γ/(1 + e^x) = γf.

This is the thermal rate of Comment 5. No such condition is needed for XX, because two full levels leave no spin state to choose.

COMMENT 7, at lines (1) and (3) again: the Auger superposition is not touched

In X− the two electrons fill their level, and the hole has two spin states. X− contains an odd number of carriers, so without a magnetic field Kramers' theorem makes these two states degenerate. Time reversal connects them and gives them the same Auger rate K_e. The populations of the two states therefore do not enter k_A(X−), and the same argument applies to k_A(X+).

In XX, either hole can take part in an event that ejects an electron. The two events leave different holes behind, so their final states are orthogonal and their rates add to 2K_e. Events that eject a hole add 2K_h in the same way. This reproduces line (3) without any statement about the populations of the single exciton. The premise that remains is that K_e and K_h have the same values in XX as in the trions.

Within this model, dropping equal populations changes the radiative ratio in line (2) and leaves the superposition rule as it stands.

COMMENT 8, at line (4): the corrected yield and the correlation signal

With k_r now the thermal exciton rate, line (4) becomes

Q_XX = βk_r/[βk_r + k_A(XX)].

The link to g2(0) keeps its form. Let n be the number of photons emitted after one pulse, and let g2(0) = ⟨n(n − 1)⟩/⟨n⟩². Let the number of pairs created per pulse follow a Poisson distribution with mean μ. Two pairs occur with probability μ²e^(−μ)/2. They yield two photons if the biexciton emits and the remaining exciton emits as well, with joint probability Q_XX Q_X. Hence, to lowest order in μ,

⟨n(n − 1)⟩ = 2 (μ²/2) Q_XX Q_X and ⟨n⟩ = μQ_X,

and the ratio is g2(0) = Q_XX/Q_X. The use of the same Q_X after a biexciton photon relies on Comment 6. That photon leaves a bright exciton, which joins the thermal mixture before it decays.

Now let τ_XX and τ_X be the total lifetimes of the two states. Then Q_XX = βk_r τ_XX and Q_X = k_r τ_X, so

g2(0) = β τ_XX/τ_X.

The exciton yield has cancelled. Equal populations turn this into g2(0) = 4τ_XX/τ_X, and the relative error made by that replacement is governed by β/4 − 1.

COMMENT 9, in numbers: a CdSe dot with two given lifetimes

The lifetimes are τ_XX = 50 ps and τ_X = 20 ns. The dot is described by the doublet model above, with an assumed splitting Δ = 5 meV, the bright doublet on top, and an assumed temperature of 300 K. The exciton is assumed to decay by radiation alone, so that Q_X = 1 and g2(0) = Q_XX. The corrections below belong to this model dot.

The ratio of splitting to thermal energy is x = 0.193.

Equal populations: β = 4, Q_XX = 1.00 %.
First correction: β = 4.39, Q_XX = 1.10 %.
Full Boltzmann sum: β = 4.43, Q_XX = 1.11 %.

The first correction raises the yield by 9.67 % of its uncorrected value. The full sum raises it by 10.7 %. The difference between the two comes mainly from the next term, x²/4, which amounts to 0.935 %.

COMMENT 10, at k_A(XX): the same correction is much smaller here

The Auger rate follows from the lifetimes as k_A(XX) = 1/τ_XX − β/τ_X. With β = 4 it is 19.80 per nanosecond, and with the full β it is 19.78 per nanosecond. Write Q₀ = 4τ_XX/τ_X for the uncorrected yield. The relative decrease of the Auger rate is

(β/4 − 1) Q₀/(1 − Q₀),

which is 0.108 % here. The correction to the yield reappears in the Auger rate multiplied by Q₀/(1 − Q₀), a small factor when the yield is small. By line (3), the two trion rates k_A(X+) and k_A(X−) add up to half of k_A(XX), or 9.89 per nanosecond, and their sum inherits the same small relative change.

COMMENT 11, on temperature: which quantity moves

The correction grows on cooling, but this does not mean that the biexciton becomes brighter. Its radiative rate is 2γ. If γ and k_A(XX) do not depend on temperature, neither do τ_XX and Q_XX. What changes is the exciton lifetime, τ_X = (1 + e^x)/γ, and with it the estimate 4τ_XX/τ_X.

Fix γ by the lifetime at 300 K and keep the assumed splitting. Two lower assumed temperatures then give the following values.

At 150 K: τ_X = 22.3 ns, the estimate 4τ_XX/τ_X is 0.895 %, the first correction is 19.3 %, and the full one is 23.6 %.

At 75 K: τ_X = 28.6 ns, the estimate is 0.699 %, the first correction is 38.7 %, and the full one is 58.4 %.

In both cases the estimate multiplied by β/4 returns the same Q_XX = 1.11 %. At the lower of these temperatures the first correction supplies 66.3 % of the full one, so the full β is the one to use there.

COMMENT 12, reading the relation backwards

If g2(0), τ_XX and τ_X are all measured, the factor 4 need not be assumed. Their combination gives β = g2(0) τ_X/τ_XX, and in the doublet model

Δ = kT ln(β/2 − 1).

A value β = 4 returns Δ = 0. A value above 4 places the bright doublet on top, and a value between 2 and 4 places it below the dark one.

The inversion is sensitive to errors in β. Differentiation gives dΔ/dβ = kT/(β − 2). For the model dot at 300 K, an assumed relative uncertainty of 5 % in β leads to an uncertainty of 2.36 meV in Δ, to be compared with the splitting of 5 meV itself.

COMMENT 13, line (4) restated

Without equal populations, line (4) can be kept in its original form if k_r is read as ḡ, the unweighted mean over the four exciton states:

Q_XX = 4ḡ/[4ḡ + k_A(XX)].

If k_r is instead taken from the thermal exciton, the factor 4 has to be replaced by β, whose first correction in the doublet model is the factor 1 + Δ/(2kT). The premises are full twofold levels in XX, a common photon-frequency factor, no magnetic field, and spin relaxation much faster than exciton decay.